# Optical Conductance of a Tunnel Junction from Its Static Current: a program that tests the result

```python
# Result under test: for V(t) = V0 + V1 cos(w t) across a tunnel junction,
#   Re Y = e/(2 hbar w) * [ I0(V0 + hbar w/e) - I0(V0 - hbar w/e) ],
# I0 = static current, Y = small-signal admittance, I1(t) = Re[Y V1 exp(-i w t)].
# Part 1: two tight-binding chains with a weak link, propagated in time
#         (hbar = e = hopping = 1, spinless electrons).
# Part 2: free-electron model of a silver-vacuum-silver gap (eV, nm).
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import expit, jv, digamma

# ---------------- Part 1: driven chains ----------------
link, temperature = 0.02, 0.1
centre_left, centre_right = 0.4, -0.6      # band centres, Fermi level at 0
n_sites = 110


def end_dos(energy):
    """Density of states on the end site of a half-infinite chain."""
    return np.sqrt(np.maximum(4 - energy**2, 0)) / (2 * np.pi)


def fermi(energy):
    return expit(-energy / temperature)


volt_grid = np.linspace(-6, 6, 1201)
n_eps = 3000
eps = centre_right - 2 + 4 * (np.arange(n_eps) + 0.5) / n_eps
table = np.empty_like(volt_grid)
for i, v in enumerate(volt_grid):
    integrand = (end_dos(eps - v - centre_left) * end_dos(eps - centre_right)
                 * (fermi(eps - v) - fermi(eps)))
    table[i] = 2 * np.pi * link**2 * integrand.sum() * 4 / n_eps
static_spline = CubicSpline(volt_grid, table)


def static_chain(v):
    v = np.asarray(v, float)
    return np.where(np.abs(v) < 6, static_spline(np.clip(v, -6, 6)), 0.0)


def hilbert_chain(v):
    """(1/pi) P-integral of I0(U)/(U - v)."""
    du = 12 / 20000
    u = (np.arange(20000) + 0.5) * du
    return np.sum((static_chain(v + u) - static_chain(v - u)) / u) * du / np.pi


def lead(centre):
    h = (np.diag(np.full(n_sites, centre))
         - np.diag(np.ones(n_sites - 1), 1) - np.diag(np.ones(n_sites - 1), -1))
    energies, vectors = np.linalg.eigh(h)
    return energies, vectors[0].astype(complex)


energy_l, end_l = lead(centre_left)
energy_r, end_r = lead(centre_right)


def propagate(v0, omega, alpha):
    """Mean, cos and sin amplitudes of the current from counted electrons."""
    period = 2 * np.pi / omega
    per_period = int(np.ceil(period / 0.04))
    dt = period / per_period
    warm, measured = int(np.ceil(45 / period)), int(40 / period)
    steps = (warm + measured) * per_period
    amp_l = np.zeros((n_sites, 2 * n_sites), complex)
    amp_r = np.zeros((n_sites, 2 * n_sites), complex)
    amp_l[:, :n_sites] = np.diag(np.sqrt(fermi(energy_l)))
    amp_r[:, n_sites:] = np.diag(np.sqrt(fermi(energy_r)))
    phase_l = np.exp(-1j * energy_l * dt)[:, None]
    phase_r = np.exp(-1j * energy_r * dt)[:, None]
    c, s = np.cos(link * dt), np.sin(link * dt)
    times = (np.arange(steps) + 0.5) * dt
    drive = np.exp(-1j * (v0 * times + alpha * np.sin(omega * times)))
    current = np.empty(steps)
    for j in range(steps):
        a, b = end_l @ amp_l, end_r @ amp_r
        a_new = c * a - 1j * s * np.conj(drive[j]) * b
        b_new = c * b - 1j * s * drive[j] * a
        current[j] = (np.vdot(b_new, b_new).real - np.vdot(b, b).real) / dt
        amp_l += end_l[:, None] * (a_new - a)
        amp_r += end_r[:, None] * (b_new - b)
        amp_l *= phase_l
        amp_r *= phase_r
    keep = slice(warm * per_period, steps)
    t, cur = times[keep], current[keep]
    return np.array([cur.mean(), 2 * np.mean(cur * np.cos(omega * t)),
                     2 * np.mean(cur * np.sin(omega * t))])


print("CHAIN TEST (hbar = e = hopping = 1)")
print(f"link {link}, temperature {temperature}, band centres "
      f"{centre_left}, {centre_right}, sites per lead {n_sites}")
small = 0.05
scale = link**2
for v0, omega in ((0.3, 2.0), (1.5, 0.8)):
    diff = (propagate(v0, omega, small) - propagate(v0, omega, -small)) / 2
    g_sim, b_sim = diff[1:] / (small * omega)
    g_formula = float(static_chain(v0 + omega) - static_chain(v0 - omega)) / (2 * omega)
    b_formula = -(hilbert_chain(v0 + omega) - 2 * hilbert_chain(v0)
                  + hilbert_chain(v0 - omega)) / (2 * omega)
    slope = float(static_spline(v0, 1))
    size = np.hypot(g_formula, b_formula)
    print(f"V0 = {v0}, photon = {omega}; values divided by link^2:")
    print(f"  Re Y: propagated {g_sim/scale:.4f}, formula {g_formula/scale:.4f}, "
          f"static slope {slope/scale:.4f}")
    print(f"  Im Y: propagated {b_sim/scale:.4f}, formula {b_formula/scale:.4f}")
    # 1 %: link^2 and alpha^2 corrections, residual switching transient
    assert abs(g_sim - g_formula) < 0.01 * size
    assert abs(b_sim - b_formula) < 0.01 * size
    if v0 == 0.3:
        assert abs(g_sim - slope) > 0.2 * abs(slope)
    else:
        assert g_sim < 0

v0, omega, strong = 0.3, 2.0, 1.2
mean_sim, cos_sim, _ = propagate(v0, omega, strong)
orders = np.arange(-12, 13)
shifted = static_chain(v0 + orders * omega)
mean_tg = np.sum(jv(orders, strong)**2 * shifted)
cos_tg = np.sum(jv(orders, strong) * (jv(orders + 1, strong)
                                      + jv(orders - 1, strong)) * shifted)
print(f"strong drive alpha = {strong}, V0 = {v0}, photon = {omega}, over link^2:")
print(f"  mean current: propagated {mean_sim/scale:.4f}, Bessel sum {mean_tg/scale:.4f}")
print(f"  cos amplitude: propagated {cos_sim/scale:.4f}, Bessel sum {cos_tg/scale:.4f}")
strong_size = max(abs(mean_tg), abs(cos_tg))
assert abs(mean_sim - mean_tg) < 0.01 * strong_size
assert abs(cos_sim - cos_tg) < 0.01 * strong_size

# ---------------- Part 2: silver-vacuum-silver gap ----------------
fermi_energy, work_function, gap = 5.5, 4.3, 0.5     # eV, eV, nm (rough)
bias, photon, facet, amplitude = 0.5, 1.5, 100.0, 0.1  # V, eV, nm^2, V
hbar2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18      # eV nm^2
prefactor = (const.e**3 * const.m_e / (2 * np.pi**2 * const.hbar**3)) * 1e-18
n_slices, n_energy = 200, 800
position = (np.arange(n_slices) + 0.5) / n_slices


def barrier(v, image=False):
    """Barrier energies; left band bottom at v, right band bottom at 0."""
    u = fermi_energy + work_function + v * (1 - position)
    if image:
        coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
        u = u + coulomb / (4 * gap) * (digamma(position) + digamma(1 - position)
                                       + 2 * np.euler_gamma)
        u = np.maximum(u, v * (1 - position))
    return u


def waves(energy, u, bottom_in, bottom_out):
    """Scattering state of unit incident amplitude and its slope in the gap."""
    k_in = np.sqrt((energy - bottom_in) / hbar2_2m + 0j)
    k_out = np.sqrt((energy - bottom_out) / hbar2_2m + 0j)
    h = gap / n_slices
    psi = np.empty((n_slices + 1, energy.size), complex)
    der = np.empty_like(psi)
    psi[-1], der[-1] = 1, 1j * k_out
    for j in range(n_slices - 1, -1, -1):
        kappa = np.sqrt((u[j] - energy) / hbar2_2m + 0j)
        ch, sh = np.cosh(kappa * h), np.sinh(kappa * h)
        psi[j] = psi[j + 1] * ch - der[j + 1] * sh / kappa
        der[j] = der[j + 1] * ch - psi[j + 1] * kappa * sh
    incident = (psi[0] + der[0] / (1j * k_in)) / 2
    return psi / incident, der / incident, k_in.real, k_out.real


def supply(x, kt):
    return kt * np.logaddexp(0, x / kt) if kt > 0 else np.maximum(x, 0)


def midpoints(low, high):
    step = (high - low) / n_energy
    return low + (np.arange(n_energy) + 0.5) * step, step


def static_density(v, image=False, kt=0.0):
    """Static tunnel current density in A/nm^2."""
    mu_l, mu_r = fermi_energy + v, fermi_energy
    energy, step = midpoints(max(v, 0.0), max(mu_l, mu_r) + 25 * kt)
    psi, _, k_in, k_out = waves(energy, barrier(v, image), v, 0.0)
    transmission = np.abs(psi[-1])**2 * k_out / k_in
    weight = supply(mu_l - energy, kt) - supply(mu_r - energy, kt)
    return prefactor * np.sum(transmission * weight) * step


def chord(v, w, **options):
    """Finite-difference optical conductance per area in S/nm^2."""
    return (static_density(v + w, **options) - static_density(v - w, **options)) / (2 * w)


def sideband_conductance(v, w):
    """Golden-rule absorption by crossing electrons, field inside the gap."""
    u = barrier(v)
    mu_l, mu_r = fermi_energy + v, fermi_energy

    def crossing(e_left, e_right):
        psi, dpsi, k_l, _ = waves(e_left, u, v, 0.0)
        chi, dchi, k_r, _ = waves(e_right, u[::-1], 0.0, v)
        chi, dchi = chi[::-1], -dchi[::-1]
        flux = (chi * dpsi - psi * dchi) / 2
        average = (flux[1:] + flux[:-1]).mean(axis=0) / 2
        return np.abs(average)**2 / (k_l * k_r)

    e1, step1 = midpoints(v, max(mu_l, mu_r - w))
    up = np.sum(crossing(e1, e1 + w)
                * (supply(mu_l - e1, 0) - supply(mu_r - e1 - w, 0))) * step1
    e2, step2 = midpoints(max(0.0, v - w), max(mu_r, mu_l - w))
    down = np.sum(crossing(e2 + w, e2)
                  * (supply(mu_r - e2, 0) - supply(mu_l - e2 - w, 0))) * step2
    return prefactor * (up + down) / (2 * w)


# transmission against the closed form for a rectangular barrier
probe = np.array([2.0, 4.0, 5.5])
psi, _, k_in, k_out = waves(probe, barrier(0.0), 0.0, 0.0)
numeric_t = np.abs(psi[-1])**2 * k_out / k_in
kap = np.sqrt((fermi_energy + work_function - probe) / hbar2_2m)
closed_t = 1 / (1 + ((k_in**2 + kap**2) * np.sinh(kap * gap) / (2 * k_in * kap))**2)
assert np.allclose(numeric_t, closed_t, rtol=1e-6)

# slow field: microscopic absorption must return the static slope
slow_micro, slow_static = sideband_conductance(bias, 0.05), chord(bias, 0.05)
assert abs(slow_micro / slow_static - 1) < 0.01

print("SILVER GAP (rough typical parameters)")
print(f"Fermi energy {fermi_energy} eV, work function {work_function} eV, gap {gap} nm")
print(f"bias {bias} V, photon {photon} eV, facet {facet:.0f} nm^2, amplitude {amplitude} V")
print(f"transmission at the Fermi level, zero bias: {numeric_t[2]:.3e}")
j_plus, j_zero, j_minus = (static_density(x) for x in (bias + photon, bias, bias - photon))
print(f"static current density at {bias+photon:.1f} V: {j_plus*1e9:.3f} nA/nm^2")
print(f"static current density at {bias:.1f} V: {j_zero*1e9:.3f} nA/nm^2")
print(f"static current density at {bias-photon:.1f} V: {j_minus*1e9:.3f} nA/nm^2")
static_slope = chord(bias, 0.02)
g_opt = (j_plus - j_minus) / (2 * photon)
print(f"static slope dJ/dV at bias: {static_slope*1e9:.3f} nS/nm^2")
print(f"optical conductance per area: {g_opt*1e9:.3f} nS/nm^2")
print(f"ratio optical / static slope: {g_opt/static_slope:.3f}")
print(f"facet conductance: {g_opt*facet*1e6:.4f} uS")
power = 0.5 * g_opt * facet * amplitude**2
print(f"power absorbed by crossing electrons: {power*1e9:.4f} nW")
print(f"net photons absorbed by crossing electrons per second: {power/(photon*const.e):.3e} 1/s")
print("photon eV | finite difference | field inside barrier (nS/nm^2) | ratio")
print(f"  0.05 | {slow_static*1e9:.3f} | {slow_micro*1e9:.3f} | {slow_micro/slow_static:.4f}")
for w in (0.5, 1.0, 1.5, 2.0):
    g_tg, g_micro = chord(bias, w), sideband_conductance(bias, w)
    print(f"  {w:.2f} | {g_tg*1e9:.3f} | {g_micro*1e9:.3f} | {g_micro/g_tg:.4f}")

print("NEGLECTED EFFECTS at the example's photon energy (absorption by returning electrons not computed)")
angular = photon * const.e / const.hbar
kappa_f = np.sqrt(work_function / hbar2_2m) * 1e9
traversal = const.m_e * gap * 1e-9 / (const.hbar * kappa_f)
print(f"traversal time {traversal*1e15:.3f} fs, times angular frequency {angular*traversal:.3f}")
displacement = angular * const.epsilon_0 / (gap * 1e-9) * 1e-18
print(f"displacement susceptance: {displacement*1e9:.1f} nS/nm^2")
print(f"tunnelling share of the gap's imaginary permittivity (G over susceptance): {g_opt/displacement:.3e}")
g_image = chord(bias, photon, image=True)
print(f"with static image forces, potential clipped at the band bottom (value depends strongly on this cut-off): {g_image*1e9:.1f} nS/nm^2, factor {g_image/g_opt:.1f}")
kt_room = const.k * 300 / const.e
g_warm = chord(bias, photon, kt=kt_room)
print(f"change from 0 K to 300 K: {100*(g_warm/g_opt-1):.2f} %")
alpha = amplitude / photon
n = np.arange(-2, 3)
j_side = np.array([static_density(bias + m * photon) for m in n])
g_finite = np.sum(jv(n, alpha) * (jv(n + 1, alpha) + jv(n - 1, alpha)) * j_side) / amplitude
print(f"drive parameter alpha {alpha:.4f}, change by finite amplitude "
      f"{100*(g_finite/g_opt-1):.3f} %")
print("no test failed")
```

Output:

```
CHAIN TEST (hbar = e = hopping = 1)
link 0.02, temperature 0.1, band centres 0.4, -0.6, sites per lead 110
V0 = 0.3, photon = 2.0; values divided by link^2:
  Re Y: propagated 0.2695, formula 0.2695, static slope 0.5242
  Im Y: propagated 0.2869, formula 0.2872
V0 = 1.5, photon = 0.8; values divided by link^2:
  Re Y: propagated -0.1495, formula -0.1497, static slope -0.3109
  Im Y: propagated -0.2055, formula -0.2057
strong drive alpha = 1.2, V0 = 0.3, photon = 2.0, over link^2:
  mean current: propagated -0.1456, Bessel sum -0.1456
  cos amplitude: propagated 0.4760, Bessel sum 0.4759
SILVER GAP (rough typical parameters)
Fermi energy 5.5 eV, work function 4.3 eV, gap 0.5 nm
bias 0.5 V, photon 1.5 eV, facet 100 nm^2, amplitude 0.1 V
transmission at the Fermi level, zero bias: 9.587e-05
static current density at 2.0 V: 32.510 nA/nm^2
static current density at 0.5 V: 6.732 nA/nm^2
static current density at -1.0 V: -13.987 nA/nm^2
static slope dJ/dV at bias: 13.808 nS/nm^2
optical conductance per area: 15.499 nS/nm^2
ratio optical / static slope: 1.122
facet conductance: 1.5499 uS
power absorbed by crossing electrons: 7.7495 nW
net photons absorbed by crossing electrons per second: 3.225e+10 1/s
photon eV | finite difference | field inside barrier (nS/nm^2) | ratio
  0.05 | 13.808 | 13.809 | 1.0001
  0.50 | 13.987 | 14.117 | 1.0093
  1.00 | 14.540 | 15.096 | 1.0383
  1.50 | 15.499 | 16.907 | 1.0908
  2.00 | 16.929 | 19.881 | 1.1744
NEGLECTED EFFECTS at the example's photon energy (absorption by returning electrons not computed)
traversal time 0.407 fs, times angular frequency 0.926
displacement susceptance: 40355.6 nS/nm^2
tunnelling share of the gap's imaginary permittivity (G over susceptance): 3.841e-04
with static image forces, potential clipped at the band bottom (value depends strongly on this cut-off): 3286.6 nS/nm^2, factor 212.0
change from 0 K to 300 K: 0.16 %
drive parameter alpha 0.0667, change by finite amplitude 0.044 %
no test failed
```
